\section*{Bond counting at the polar germanium–gallium-arsenide (001) interface}

\section*{Problem}

A germanium crystal is joined to gallium arsenide across a (001) plane. The two crystals share one diamond-type lattice with cubic constant $a$. The junction is ideal: it is abrupt, every atom keeps four nearest neighbours, and no atoms have changed places. The Ge lies below the plane and the GaAs above it. The first GaAs plane consists either of As alone or of Ga alone. An \emph{interface atom} means one atom of this first plane.

\begin{enumerate}
\item[(a)] Let each atom share its valence electrons equally among its four bonds. Find how many electrons each kind of bond is offered.
\item[(b)] Taking two electrons per bond as the reference, find the surplus or deficit per interface atom for both terminations. Compare with a (110) junction.
\item[(c)] Justify the reference of two electrons per bond, and say what the surplus means for the charge of the junction.
\item[(d)] Recover the result from the charges of the atomic cores.
\item[(e)] For the As-first junction, find the sheet density of surplus electrons and the field that would arise if they were all removed. Can the junction remain in that state? Use the rough values $a=0.565$ nm, relative permittivity $\varepsilon_r=13$ and gap $E_g=1.4$ eV for GaAs, and a GaAs breakdown field of 0.4 MV/cm.
\item[(f)] Replace part of the As in the first plane by Ge. Find the composition at which the surplus vanishes, and the potential step that is left.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Electrons offered to each bond}

Ga, Ge and As have $Z=3$, 4 and 5 valence electrons. An atom with four bonds gives $Z/4$ to each:
\begin{equation}
\text{Ga}:\ \tfrac34,\qquad \text{Ge}:\ 1,\qquad \text{As}:\ \tfrac54 .
\end{equation}
A bond receives the sum of two such shares:
\begin{align}
\text{Ge--Ge}:&\quad 1+1=2, & \text{Ga--As}:&\quad \tfrac34+\tfrac54=2,\\
\text{Ge--As}:&\quad 1+\tfrac54=\tfrac94, & \text{Ge--Ga}:&\quad 1+\tfrac34=\tfrac74 .
\end{align}
The bonds inside either crystal are offered two electrons. A Ge--As bond is offered a quarter too many and a Ge--Ga bond a quarter too few. The quarters are a way of counting. They do not say where the charge sits in a polar bond, which is drawn towards the atom with the larger core charge.

\subsection*{(b) Surplus per interface atom}

The diamond lattice has two sublattices. From an atom of one of them the four bonds point along
\begin{equation}
\tfrac a4(1,1,1),\quad \tfrac a4(1,-1,-1),\quad \tfrac a4(-1,1,-1),\quad \tfrac a4(-1,-1,1),
\label{bonds}
\end{equation}
and from an atom of the other along the opposite directions. In both sets two vectors have a negative $z$ component. Each interface atom therefore has two bonds down to Ge and two up to the next GaAs plane. A bond across the junction has one end on an interface atom, so counting from these atoms takes each such bond once.

Only these bonds depart from two electrons. If the interface atom has $Z$ valence electrons, the surplus is
\begin{equation}
\Delta N=2\left(1+\frac Z4-2\right)=\frac Z2-2 ,
\label{excess}
\end{equation}
which gives
\begin{equation}
\Delta N_{\rm As}=\frac52-2=+\frac12,\qquad
\Delta N_{\rm Ga}=\frac32-2=-\frac12 .
\end{equation}
For $Z=4$ the formula gives zero, as it must when the first plane is Ge as well.

At a (110) junction the relevant component of the vectors (\ref{bonds}) is the one along $(1,1,0)$. It is positive for the first vector, negative for the last and zero for the other two. Each atom next to the junction thus has one bond across it. A (110) plane of GaAs holds equal numbers of Ga and As atoms, so the quarters cancel:
\begin{equation}
\tfrac14-\tfrac14=0\quad\text{per Ga--As pair}.
\end{equation}
This junction is nonpolar. The half electron comes from the orientation together with the termination, not from the mere contact of the two materials.

\subsection*{(c) Why two electrons, and what the surplus means}

In a crystal of $N$ fourfold-bonded atoms each bond is shared by two atoms, so there are $4N/2=2N$ bonds. Each bond joins two hybrid orbitals, which form one bonding and one antibonding state. The $2N$ bonding states broaden into the valence bands and, with two spins, hold $4N$ electrons. A gap separates them from the antibonding states. If this gap survives at the junction, the bonding states there still offer two places per bond, whatever the polarity of the bond.

Whether the gap survives can be examined in a tight-binding model with one $s$ and three $p$ orbitals per atom. The energies are round model values. The on-site energies $(E_s,E_p)$ in eV are $(-14,-6)$ for Ge, $(-11,-5)$ for Ga and $(-17,-8)$ for As. The nearest-neighbour couplings are $V_{ss\sigma}=-1.8$, $V_{sp\sigma}=2.3$, $V_{pp\sigma}=4.0$ and $V_{pp\pi}=-1.0$ eV. A periodic cell of 16 atomic planes with two atoms in each contains 7 planes of GaAs, the rest being Ge. Since 7 is odd, both faces of the film have the same termination, and the cell has four interface atoms.

With As first, the cell holds 8 As, 6 Ga and 18 Ge atoms, hence
\begin{equation}
8\times5+6\times3+18\times4=130\ \text{electrons}.
\end{equation}
The Hamiltonian was diagonalized on a $4\times4\times2$ mesh of wavevectors. At each of them 64 states lie below the middle of the gap of pure Ge in the same model. They hold 128 electrons, so
\begin{equation}
\Delta N=\frac{130-2\times64}{4}=+\frac12 .
\end{equation}
With Ga first there are 126 electrons and again 64 states, which gives $-1/2$. On the mesh the gap above these states is 2.10 eV for As first and 2.29 eV for Ga first. Halving all differences between the on-site energies of the three elements leaves both counts unchanged. The bulk gaps of the model are 1.87 eV for Ge and about 3.4 eV for GaAs, more than twice the real ones, and the model is not self-consistent. It illustrates the counting of states but does not predict real gaps or band offsets.

The surplus is a number of electrons without a place in the bonding states. It is not a net charge: the atoms are neutral, and so is the junction with all its electrons present. At an As-first junction the extra electrons must enter states other than the filled bonding ones, as a donor's electron does. If they are taken away, a fixed charge $+e/2$ per interface atom remains. At a Ga-first junction the bonding states have half a hole per interface atom. Filling the holes from elsewhere leaves the fixed charge $-e/2$.

\subsection*{(d) The same result from the core charges}

Start from pure Ge with all bonding states filled. Turn the upper half into GaAs by changing the core charges, while keeping two electrons in every bond. Each As core adds $+e$ and each Ga core $-e$. This is the junction with its surplus removed or its deficit filled. The electrons of the filled bands respond to the new cores, but as bound charge. In linear response they screen the field without altering the displacement $D$ set up by the cores.

Let $A$ be the area per interface atom, and measure $D$ in units of $e/A$. Let the Ge be free of field. By Gauss's law $D$ jumps by the charge of each plane it passes. With As first the added charges are $+1,-1,+1,\dots$, so between successive planes
\begin{equation}
D=1,\;0,\;1,\;0,\dots\qquad \overline D=\frac{1+0}{2}=+\frac12 .
\end{equation}
The average runs over one full period of two planes, because the macroscopic field is the part that remains after the atomic-scale alternation is smoothed out. With Ga first the sequence is $-1,0,-1,0,\dots$ and $\overline D=-1/2$. A mean displacement that starts at the junction requires a sheet charge there. Its value, $\pm e/2$ per interface atom, is the fixed charge found by counting bonds.

\subsection*{(e) Size of the effect}

\paragraph{Density and charge.} A square of side $a$ in a (001) plane contains two atoms of that plane. Hence $A=a^2/2=0.1596\ \mathrm{nm^2}$, and the surplus per area is
\begin{equation}
n=\frac{1/2}{a^2/2}=\frac1{a^2}=\frac{1}{(0.565\ \mathrm{nm})^2}
=3.13\times10^{14}\ \mathrm{cm^{-2}} .
\end{equation}
If these electrons were removed, the fixed charge would be
\begin{equation}
\sigma=\frac e{a^2}=50.2\ \mathrm{\mu C/cm^2}=0.502\ \mathrm{C/m^2}.
\end{equation}

\paragraph{Field.} Suppose that the Ge is kept free of field, so that all the flux enters the GaAs. Gauss's law gives
\begin{equation}
F=\frac{\sigma}{\varepsilon_0\varepsilon_r}
=\frac{0.502\ \mathrm{C/m^2}}{(8.854\times10^{-12}\ \mathrm{F/m})\times13}
=43.6\ \mathrm{MV/cm},
\end{equation}
about 109 times the breakdown field. In other units $F=4.36$ V/nm. The potential energy of an electron changes by one GaAs gap over
\begin{equation}
L=\frac{E_g}{eF}=\frac{1.4\ \mathrm V}{4.36\ \mathrm{V/nm}}=0.32\ \mathrm{nm},
\end{equation}
little more than two plane spacings of $a/4=0.141$ nm. Equal flux on both sides would halve the field, which does not change the conclusion.

\paragraph{Tunnelling.} A gap can keep electrons and holes apart only if tunnelling through it is weak. Measure the energy $\epsilon$ from midgap and use the two-band relation
\begin{equation}
\epsilon^2=\frac{E_g^2}{4}+E_g\frac{\hbar^2k^2}{2m},
\end{equation}
which has mass $m$ at the band edge. In the gap $k=i\kappa$, and solving for $\kappa$ gives
\begin{equation}
\kappa=\frac1\hbar\sqrt{\frac{2m}{E_g}}\sqrt{\frac{E_g^2}{4}-\epsilon^2}.
\end{equation}
Along the field $dz=d\epsilon/(eF)$. The integral of the last root from $-E_g/2$ to $E_g/2$ is the area of a half disc of radius $E_g/2$, namely $\pi E_g^2/8$. The tunnelling exponent is therefore
\begin{equation}
S=2\int\kappa\,dz=\frac{2}{eF\hbar}\sqrt{\frac{2m}{E_g}}\,\frac{\pi E_g^2}{8}
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar eF}.
\end{equation}
With the rough GaAs mass $m=0.067\,m_e$ this gives $S=0.40$ and $e^{-S}=0.67$. The potential energy here changes by a whole gap within little more than two plane spacings. A two-band model in a smooth field is not reliable on that scale, so 0.67 should not be read as an accurate probability. The small exponent does show that the gap is no effective barrier at this field. The emptied ideal junction cannot persist: carriers would flow back and screen the charge. The linear permittivity is also used far outside its range, so $F$ is a measure of the conflict and not a field to be expected in a device.

\paragraph{The electrons if they stay.} Suppose that the surplus occupies one subband on the Ge side, in the four equivalent valleys along $\langle111\rangle$. Take rough valley masses $m_t=0.08\,m_e$ and $m_l=1.6\,m_e$. The inverse-mass tensor of a valley with unit axis $\mathbf u$ is
\begin{equation}
W=\frac{1}{m_t}I+\left(\frac1{m_l}-\frac1{m_t}\right)\mathbf u\mathbf u^{T},
\end{equation}
where $I$ is the unit matrix. Its eigenvalues are $1/m_t$ (twice) and $1/m_l$, so $\det W=1/(m_t^2m_l)$. Since $u_z^2=1/3$, $W_{zz}=(2/m_t+1/m_l)/3$. In a confined state no current flows along $z$. This condition, $W_{zx}k_x+W_{zy}k_y+W_{zz}k_z=0$, fixes $k_z$ in terms of $k_x$ and $k_y$. Eliminating $k_z$ from the energy leaves the in-plane tensor $W_{ij}-W_{iz}W_{zj}/W_{zz}$ with $i,j=x,y$. Subtracting $W_{iz}/W_{zz}$ times the $z$ row of $W$ from row $i$ produces this same block and clears the rest of the $z$ column, so $\det W$ is $W_{zz}$ times the determinant of the block. The in-plane determinant is therefore $\det W/W_{zz}$. The density-of-states mass is the inverse square root of this determinant:
\begin{equation}
m_d=\sqrt{\frac{W_{zz}}{\det W}}
=\sqrt{\frac{m_t^2m_l}{3}\left(\frac2{m_t}+\frac1{m_l}\right)}
=\sqrt{\frac{m_t(m_t+2m_l)}{3}}=0.296\,m_e .
\end{equation}
The Fermi line of each valley is an ellipse. At a given energy it encloses the same area as the circle of radius $k_F$ that belongs to an isotropic mass $m_d$, so the circle can be used for counting. With two spins and $g=4$ valleys the density is
\begin{equation}
n=2g\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{g k_F^2}{2\pi},
\end{equation}
so $k_F^2=2\pi n/g$ and
\begin{equation}
E_F=\frac{\hbar^2k_F^2}{2m_d}=\frac{\pi\hbar^2n}{g\,m_d}=0.63\ \mathrm{eV}.
\end{equation}
This is about 25 times the thermal energy of 0.0259 eV at 300 K. In this estimate the layer is a degenerate, metallic sheet, and temperature matters little. An energy of 0.63 eV is too large for parabolic bands to be reliable. The assumption itself also fails at this density. The mass along $z$ is only $1/W_{zz}\approx0.12\,m_e$, and in the same effective-mass picture the field of the sheet lifts the bottom of the subband, from which $E_F$ is measured, by about 3 eV if the electrons are held behind a hard wall. This is far more than the conduction-band offset of a few tenths of an eV, so the electrons would not stay on the Ge side. It is also far more than the separation of about 0.2 eV to the $\langle100\rangle$ valleys of Ge, which are heavier along $z$, then lie lower and take most of the electrons. The value illustrates the counting and is not a prediction for the junction.

\subsection*{(f) Removing the surplus by mixing}

\paragraph{Composition.} Let a fraction $x$ of the first plane be As and the rest Ge. Every site of this plane has two Ge neighbours below and two Ga neighbours above. An As atom has two Ge--As bonds below, each with surplus $+1/4$, and two balanced Ga--As bonds above. A Ge atom has two balanced bonds below and two Ge--Ga bonds above, each with $-1/4$. Per site of the plane,
\begin{equation}
\Delta N(x)=x\,\frac{2}{4}-(1-x)\,\frac24=x-\frac12 .
\end{equation}
At $x=1$ this is the As-first result. At $x=0$ the plane belongs to the Ge, the next plane makes the junction Ga-first, and the formula gives $-1/2$ as required. The surplus vanishes at $x=1/2$. The arrangement of the atoms within the plane does not enter, because no bonds lie in the plane.

In the tight-binding cell of part (c), replacing one of the two As atoms in each face by Ge leaves 128 electrons for 64 states. The surplus is zero, and the gap on the mesh is 2.17 eV. The bonding states are then filled and no carriers are left over.

\paragraph{Potential step.} In the picture of part (d) the first plane now carries $+1/2$ and the following ones $-1,+1,\dots$. Hence
\begin{equation}
D=+\tfrac12,\;-\tfrac12,\;+\tfrac12,\dots,\qquad \overline D=0 .
\end{equation}
There is no macroscopic field, but the potential is shifted. The integral of $D$ over distance climbs from 0 to $\frac12\cdot\frac a4$ in the first spacing and returns to 0 in the next. Its mean is half the maximum, $a/16$. Restoring the unit $e/A=2e/a^2$ and dividing by the permittivity gives the step
\begin{equation}
\Delta V=\frac{1}{\varepsilon_0\varepsilon_r}\,\frac{a}{16}\,\frac{2e}{a^2}
=\frac{e}{8a\,\varepsilon_0\varepsilon_r}=0.31\ \mathrm V .
\end{equation}
As $D$ first points into the GaAs, the mean potential there is lower by this amount. The macroscopic permittivity is applied here over single atomic planes, so the value is an estimate.

Two mixed planes can remove the step as well. Let the first hold one quarter As and three quarters Ge, and the second three quarters Ga and one quarter Ge. The added charges are $+\frac14,-\frac34,+1,-1,\dots$, so $D=\frac14,-\frac12,+\frac12,-\frac12,\dots$. In units of the plane spacing, the integral of $D$ at successive planes is $\frac14,-\frac14,+\frac14,\dots$. Both $D$ and its integral average to zero deep in the film. In this linear picture neither a field nor a step remains.

\paragraph{Beside a real junction.} The lattice constant, permittivity, gap and masses used here are rough but typical of Ge and GaAs near room temperature. A lattice mismatch of roughly 0.1\% changes $n=1/a^2$ by 0.2\%, which is negligible. The assumption that matters is the composition of the planes at the junction. Growth can mix atoms across it. A mere exchange of atoms between neighbouring planes changes neither the number of electrons nor the number of bonds, so it leaves the total surplus as it was. To lower $|\Delta N|$ the composition must change on balance, as in part (f), where Ge replaces As and the As leaves the junction. How completely a given junction is compensated depends on its preparation and does not follow from bond counting. The count does show how sensitive the result is. For one mixed plane with $x=0.51$ instead of $0.50$,
\begin{equation}
n=\frac{x-1/2}{a^2/2}=\frac{0.01}{0.1596\ \mathrm{nm^2}}
=6.3\times10^{12}\ \mathrm{cm^{-2}} .
\end{equation}
This is fifty times less than at the ideal junction. Yet if these electrons were removed, the field estimated as in part (e) would still be $43.6/50=0.87$ MV/cm, about twice the breakdown field of a thick layer. This state is not ruled out as the emptied ideal junction is. A gap is now dropped over 16 nm and the tunnelling exponent is $50\times0.40\approx20$. If acceptors of density $5\times10^{18}\ \mathrm{cm^{-3}}$ in the GaAs compensate the charge, the field ends within 13 nm and the total drop is about 0.55 V, less than the gap. The half electron per interface atom thus belongs to the ideal plane, while the surplus at a mixed junction is set by how far its composition departs from balance.

Numerical values quoted here were computed with a short program.
